Diatomic force constants and bond length in the Parr–Borkman bond-charge model

**Definitions and conventions**

Let W(R) be the Born–Oppenheimer energy of a diatomic molecule in its ground state, with the nuclear repulsion included, at internuclear distance R. The minimum lies at Re. The force constants are plain derivatives at the minimum, without factorials:

k = W''(Re),  l = W'''(Re),  m = W''''(Re).

The Taylor series about the minimum is therefore

W = W(Re) + (k/2)(R − Re)² + (l/6)(R − Re)³ + (m/24)(R − Re)⁴ + …

Rydberg atomic units are used. Lengths are in bohr and energies in Ry, with e² = 2 and ħ²/(2mₑ) = 1. Two charges a and b, in units of e, at distance r have the energy 2ab/r. An electron in the lowest level of a one-dimensional box of length L has the energy π²/L².

The Parr–Borkman model assumes that near the minimum

W(R) = W0 + W1/R + W2/R²,

with constant coefficients, W1 < 0 and W2 > 0. The first R-dependent term represents Coulomb attraction, the second the cost of confining the bonding electrons.

**Back of the envelope**

At the minimum the two forces balance:

−W1/Re² − 2W2/Re³ = 0, so W1 = −2W2/Re.

The curvature of the attraction is 2W1/Re³ = −4W2/Re⁴, and that of the confinement is 6W2/Re⁴. Their sum, 2W2/Re⁴, is k. The confinement thus contributes +3k and the attraction −2k.

Differentiating a power R⁻ˢ multiplies it by −s/R. The curvature of the confinement varies as R⁻⁴ and that of the attraction as R⁻³. One more derivative gives

l = (−4/Re)(3k) + (−3/Re)(−2k) = −12k/Re + 6k/Re = −6k/Re.

The next derivative brings the factors −5/Re and −4/Re:

m = (−5/Re)(−12k/Re) + (−4/Re)(6k/Re) = 60k/Re² − 24k/Re² = 36k/Re².

The harmonic constant needs a strength for the attraction. Put a charge −q midway between two cores of charge +q/2. The attraction is 2 · 2 · q(q/2)/(R/2) = 4q²/R in magnitude. The force balance and k = 2W2/Re⁴ give k = −W1/Re³, so k is about 4q²/Re³. For a triple bond with q = 3 and Re = 2.1 bohr this is about 4 Ry/bohr². The repulsion of the cores, left out here, will lower the factor 4.

**Controlled derivation: the energy curve**

From k = 2W2/Re⁴ and W1 = −2W2/Re,

W2 = kRe⁴/2,  W1 = −kRe³.

Inserting these and completing the square gives

W = W0 − kRe³/R + kRe⁴/(2R²)
  = W0 − kRe²/2 + (kRe²/2)(1 − Re/R)².

The model therefore says that the energy is quadratic in 1/R instead of in R. Compressing the bond by a given amount changes 1/R more than stretching it by the same amount, which is why l is negative.

For any order n ≥ 2, the nth derivative of 1/R is (−1)ⁿ n!/Rⁿ⁺¹, and that of 1/R² is (−1)ⁿ (n+1)!/Rⁿ⁺². Hence

W⁽ⁿ⁾(Re) = (−1)ⁿ n! [−1 + (n+1)/2] k Re²⁻ⁿ
  = (−1)ⁿ n! (n−1) k Re²⁻ⁿ/2.

For n = 2 this returns k. For n = 3 and n = 4 it gives

l = −6k/Re,  m = 36k/Re².

Eliminating Re leaves a relation without the bond length:

mk/l² = (36k²/Re²)/(36k²/Re²) = 1.

**Why one term is kinetic and the other potential**

The names given to the two terms follow from the virial theorem. Let T(R) and V(R) be the kinetic and potential parts of W, with the nuclear repulsion in V. Take the exact electronic wavefunction for distance sR and shrink all its lengths by the factor s. This gives a trial function for distance R. Kinetic energy scales as s² and Coulomb energy as s, so the trial energy is

E(s) = s² T(sR) + s V(sR).

At s = 1 the trial function is exact, so E is stationary there:

2T + V + R(T' + V') = 0.

With T + V = W this becomes

T = −W − RW'.

As a numerical illustration, take H2 stretched to R = 2.00 bohr in restricted Hartree–Fock theory with the cc-pVTZ basis. The theorem holds for Hartree–Fock too if the orbitals are free to scale. The kinetic energy as an expectation value is 1.771 Ry. The right-hand side, with W' from a central difference, is 1.773 Ry. The term RW' is 0.409 Ry, so the force term is essential. A finite basis does not allow free scaling, so a small mismatch is expected.

For the model, RW' = −W1/R − 2W2/R². Therefore

T = −W0 + W2/R²,
V = W − T = 2W0 + W1/R.

If the model holds over an interval around Re, its 1/R² term is the R-dependent kinetic energy and its 1/R term the R-dependent potential energy.

The theorem also gives the cubic constant a meaning outside the model. Differentiating T = −W − RW' twice yields T' = −2W' − RW'' and T'' = −3W'' − RW'''. At the minimum

T'(Re) = −kRe,  T''(Re) = −3k − Re l.

The slope of the kinetic energy is fixed by k and Re. Its curvature is what l adds, and the model sets that curvature to 3k.

**Controlled derivation: the bond charge**

The form of W alone does not fix k from Re. The bond-charge picture adds these assumptions. A point charge −q sits at the midpoint, and each core carries +q/2. The bond charge does not repel itself. Its q electrons occupy the lowest level of a box of length νR. Both q and ν stay constant as R varies. If q exceeds 2, several transverse orbitals must share this lowest longitudinal level. For unlike atoms the midpoint is a further approximation, and q is an effective number.

The Coulomb energies are

core with core: 2(q/2)²/R = q²/(2R),
bond with both cores: 2 · 2(−q)(q/2)/(R/2) = −4q²/R.

Their sum is −7q²/(2R), so W1 = −7q²/2. The box energy is qπ²/(νR)², so W2 = qπ²/ν². Comparing W1 with −kRe³ gives

k = 7q²/(2Re³).

The core repulsion has reduced the factor 4 of the first estimate to 3.5. Comparing W2 with kRe⁴/2 = 7q²Re/4 gives

Re = 4π²/(7qν²).

Two limits show what a law of force constant against bond length would require. If q is the same in a set of bonds, k varies as Re⁻³. If instead ν is the same, then q = 4π²/(7ν²Re), and

k = (7/2) · 16π⁴/(49ν⁴Re⁵) = 8π⁴/(7ν⁴Re⁵),

which varies as Re⁻⁵. The model does not choose between them. Given Re and k, one can always solve for q and ν, so such a fit is no evidence for the model. A prediction of k needs q from elsewhere. The choice tried here is q = b, the formal bond order. It is not derived from the model: counting two electrons per bond, q = 2b, would make the estimate four times larger. With q = b,

k ≈ 7b²/(2Re³).

**Comparison: the data**

The diatomic data used here are computed. The method is coupled cluster with single and double excitations and perturbative triples, CCSD(T), with frozen core electrons and the cc-pVDZ basis. H2, LiH and Li2 have two correlated electrons, so no triples term arises. For each molecule, energies at seven equally spaced distances, 4 % of the central distance apart, were interpolated by a polynomial of degree six. Its minimum and derivatives give Re, k, l and m. The comparison therefore judges the model against this level of theory and not against experiment. The values are not converged to the digits shown. In the larger cc-pVTZ basis, Re of H2 moves to 1.403 bohr and k to 0.742 Ry/bohr², while Re l/k stays near −4.8; Re of Li2 moves to 5.10 bohr. For F2, a different interpolation in the same basis shifts l by about 1 % and m by about 3 %. The small basis makes F2 too soft: its measured harmonic wavenumber, about 917 cm⁻¹, corresponds to k ≈ 0.60 Ry/bohr², against 0.44 in the table.

Re is in bohr and k in Ry/bohr²; the other columns are dimensionless.

| | Re | k | Re l/k | Re² m/k | mk/l² |
|---|---|---|---|---|---|
| model | | | −6 | 36 | 1 |
| H2 | 1.4379 | 0.733 | −4.82 | 22 | 0.96 |
| LiH | 3.0597 | 0.125 | −5.50 | 28 | 0.91 |
| Li2 | 5.1559 | 0.031 | −5.53 | 22 | 0.73 |
| HF | 1.7383 | 1.248 | −6.85 | 43 | 0.91 |
| N2 | 2.1145 | 2.899 | −8.31 | 55 | 0.79 |
| F2 | 2.7545 | 0.442 | −11.11 | 86 | 0.70 |

**Comparison: cubic and quartic constants**

N2 shows the arithmetic. Its harmonic constant, 2.899 Ry/bohr², is about 2260 N/m. The model gives

l = −6 × 2.899/2.1145 = −8.23 Ry/bohr³,
m = 36 × 2.899/2.1145² = 23.3 Ry/bohr⁴.

The computed values are −11.39 and 35.5 in the same units. The estimates are too small in magnitude by 28 % and 34 % of the computed values.

Over the six molecules, the mean absolute error relative to the computed value is 21 % for l and 44 % for m. The signs and the orders of magnitude are right, but the errors are systematic. The model makes |l| too large for H2, LiH and Li2, and too small for HF, N2 and F2. For F2 it gives little more than half of the computed |l|.

The relation without the bond length predicts m = l²/k when l is known. For N2 this gives 11.39²/2.899 = 44.8 Ry/bohr⁴, which is 26 % too high. The mean error is 22 %, half that of m = 36k/Re². The improvement has a price, since the cubic constant is now an input.

**Why the length-free relation varies less**

The model is quadratic in 1/R. A natural generalization is quadratic in R⁻ᵖ with p > 0. With x = R/Re and an energy scale D,

W = constant + D(x⁻²ᵖ − 2x⁻ᵖ).

The first derivative at x = 1 is D(−2p + 2p) = 0, as required. The nth derivative of x⁻ˢ at x = 1 is (−1)ⁿ s(s+1)…(s+n−1). Therefore

kRe² = D[2p(2p+1) − 2p(p+1)] = 2Dp²,

lRe³ = −D[2p(2p+1)(2p+2) − 2p(p+1)(p+2)]
  = −2Dp(p+1)[2(2p+1) − (p+2)]
  = −6Dp²(p+1),

mRe⁴ = D[2p(2p+1)(2p+2)(2p+3) − 2p(p+1)(p+2)(p+3)]
  = 2Dp(p+1)[2(2p+1)(2p+3) − (p+2)(p+3)]
  = 2Dp(p+1)[7p² + 11p]
  = 2Dp²(p+1)(7p+11).

Dividing by kRe² gives

Re l/k = −3(p+1),
Re² m/k = (p+1)(7p+11),
mk/l² = (7p+11)/[9(p+1)] = 7/9 + 4/[9(p+1)].

At p = 1 these are −6, 36 and 1. As p grows, the first two grow without limit in magnitude, while the third falls from 1 towards 7/9. Within this family, a wrong exponent spoils the separate relations much more than their length-free combination.

The cubic constant can be used to choose p. For N2,

p = 8.31/3 − 1 = 1.77,
Re² m/k = 2.77 × (7 × 1.77 + 11) = 64.8,

against the computed 54.8, an error of 18 %. The mean error over the six molecules is 19 %, hardly less than the 22 % of m = l²/k. The gain comes from HF, N2 and F2. For H2, LiH and Li2, where p is below 1, the result is worse than l²/k: the errors, relative to the computed m, rise from 4, 9 and 38 % to 10, 12 and 40 %.

The family also has a definite limit. Its value of mk/l² cannot fall below 7/9 = 0.78, but Li2 has 0.73 and F2 has 0.70. No positive p reproduces both anharmonic constants computed here for these two molecules; the margins below 7/9 are small and refer to the cc-pVDZ basis only.

**Comparison: the harmonic constant**

The next table gives q and ν, obtained from the computed Re and k, and the ratio of the computed k to the bond-order estimate. The bond order is 3 for N2 and 1 for the others.

| | q | ν | k / estimate |
|---|---|---|---|
| H2 | 0.79 | 2.23 | 0.62 |
| LiH | 1.01 | 1.35 | 1.02 |
| Li2 | 1.10 | 1.00 | 1.20 |
| HF | 1.37 | 1.54 | 1.87 |
| N2 | 2.80 | 0.98 | 0.87 |
| F2 | 1.62 | 1.12 | 2.64 |

For N2 the estimate is 3.5 × 9/2.1145³ = 3.33 Ry/bohr², against the computed 2.90. The close values for LiH and N2 should not be taken as the general accuracy, since F2 is stiffer than its estimate by a factor of 2.6 in this basis. This factor, and the spread of kRe³ quoted below, depend on the cc-pVDZ value of k for F2, which is too low.

The bond length nevertheless accounts for much of the variation. Among the five single bonds, the largest k is 41 times the smallest. For the product kRe³ this factor is 4.2. The remaining factor is the variation of q², so a single constant in k ∝ Re⁻³ does not serve all single bonds. Nor is ν constant: it runs from about 1 to more than 2.

**How far from the minimum the model can be used**

The completed square gives the depth of the model well at once. As R → ∞ the bracket (1 − Re/R)² tends to 1, so

W(∞) − W(Re) = kRe²/2.

For H2 this is 0.733 × 1.438²/2 = 0.76 Ry. The computed depth, from two hydrogen atoms in the same basis, is 0.33 Ry. For H2 the model well is too deep by a factor of 2.3. This is a mild case: at the same level of theory the factor is about 6 for Li2, 10 for N2 and 19 for F2. With q held fixed, the model keeps a Coulomb attraction at all distances, whereas two separated neutral atoms have no 1/R attraction. This is not the whole cause, because W1 = −kRe³ is set by the curvature at Re and not by the long-range tail. For LiF dissociating into Li⁺ and F⁻, where the tail −2/R is real, restricted Hartree–Fock with the 6-31+G* basis gives W1 = −8.8 Ry bohr and a model well still too deep by a factor of 2.5. W0 is a parameter of the curve near Re and not the energy of the separated fragments. The model estimates derivatives at the minimum; it does not supply a dissociation energy.
